**Fermi level and ε₃ at low compensation (Ge:Ga)**

**Conventions.** Gallium acceptors have density N and compensating donors KN, both at random, independent positions. Here e² means q²/(4πε₀), with q the elementary charge, and κ is the static dielectric constant. Hole energies are counted from the isolated-acceptor level, and μ > 0 is the hole Fermi level, so ionising an isolated acceptor costs μ. Charges are points, levels have unit statistical weight, and T → 0 is taken before K → 0.

**Dimensional analysis**

In this limit the donor clusters are independent, so K drops out of neutrality. The remaining inputs, e²/κ and N, form one energy:

μ = C e²N^(1/3)/κ

Let r_μ = e²/(κμ) and x = 4πN r_μ³/3. Then C = (4π/3x)^(1/3).

**Finding x**

- 0-complex (charge +1): no acceptor lies within r_μ of the donor. The probability is P₀ = exp(−x).
- 1-complex: neutral.
- 2-complex (charge −1): two acceptors at distances a < b from the donor, a distance s apart, are both ionised. This needs 1/b − 1/s > 1/r_μ. Since s ≤ 2b, b < r_μ/2.
- Three ionised acceptors are unstable: the farthest is repelled by the other two at least as strongly as the donor attracts it.

Counting qualifying pairs, with lengths in r_μ, gives P₂ = m x², where

m = (9/2) ∫b db ∫a da ∫s ds = (9/4) ∫₀^(1/2) b⁵(11/12 − u − u²/2 + u³/3 + u⁴/4) db, u = b/(1−b)

The limits are b/(1−b) < s < a+b and b²/(1−b) < a < b. The result is m = 7.14 × 10⁻⁴.

Neutrality, exp(−x) = m x², gives x = 2W(1/(2√m)) = 4.32, with W the Lambert function. Hence

μ = 0.614 ε_A = 0.990 e²N^(1/3)/κ, ε_A = e²(4πN/3)^(1/3)/κ

Most acceptors are isolated as K → 0, so hopping among them has activation energy ε₃ = μ. Pair counting bounds P₂ from above, so C is an upper bound.

**Regimes**

*μ.* For μ ≫ ε_A, x is small and the charge per donor is 1 − x + (1/2 − m)x². For larger x, P₀ decays exponentially. The charge changes sign at the root above.

*K.* Charged complexes have density n = 2P₀KN. Their linear response, 3KNP₀(x+2)/μ, gives a screening length r_s ∝ K^(−1/2). Summing independent screened potentials gives the rms potential energy

γ = (2πn r_s)^(1/2) e²/κ = μ[K P₀x/(x+2)]^(1/4)

For n r_s³ ≫ 1 the potential is Gaussian. With an assumed percolation volume fraction of 0.17,

ε₃ = μ(1 − 0.295 K^(1/4))

The crossover n r_s³ = 1 lies at K = 1/[(18π)²P₀x(x+2)³] = 2.16 × 10⁻⁵. Above it this expansion loses its premise. A bare charge at distance n^(−1/3) then sets the energy scale μ(3xP₀K/2π)^(1/3).

*T.* Thermally ionised isolated acceptors match the 0-complexes when N exp(−μ/k_BT) = KNP₀, so

T× = μ/[k_B ln(1/(KP₀))]

For k_BT ≫ e²N^(1/3)/κ, μ/k_BT → ln((1−K)/K) = ln(1/K) − K + O(K²).

*N.* ε₃ ∝ N^(1/3) while N a_B³ ≪ 1. For an assumed acceptor radius a_B = 8 nm, N a_B³ = 1 at 1.95 × 10¹⁸ cm⁻³.

**Numbers for Ge:Ga**

Inputs: N = 3 × 10¹⁵ cm⁻³, κ = 16.2 (300 K; Ioffe Institute) and an assumed K = 0.01.

- Limiting ε₃ (K → 0): 1.27 meV
- r_μ: 70.0 nm
- T×: 1.65 K
- Bare-charge scale: 0.0825 meV, since this K exceeds the crossover value